# Multiple steady states when a self-blocking surface is fed through a film

**Q:** You claim that a growing surface fed with precursor through a gas film can have three steady growth rates under identical conditions, but only if one ratio exceeds 27. Start with the rate law. Why should consumption ever fall when more precursor is supplied?

**A:** Because the precursor can block the sites it needs. Let $c$ be its concentration in the gas at the surface, $\theta$ the fraction of sites it covers, and $N_s$ the number of sites per area. Suppose an adsorbed species reacts only next to an empty site, where the co-reactant can attack, and at a rate proportional to the number of empty neighbours. If occupied and empty sites are randomly mixed, the rate per area is

$$r=k_rN_s\,\theta(1-\theta).$$

Adsorption proceeds at $k_a c(1-\theta)$ and desorption at $k_dN_s\theta$. If both are much faster than the reaction, they nearly balance:

$$\frac{\theta}{1-\theta}=Kc,\qquad K=\frac{k_a}{k_dN_s}.$$

Hence $\theta=Kc/(1+Kc)$ and $1-\theta=1/(1+Kc)$, so that

$$r(c)=\frac{kc}{(1+Kc)^2},\qquad k=k_rN_sK.$$

At small $c$ this is $kc$, so $k$ is a velocity. At large $c$ it is $k/(K^2c)$, which falls as $c$ rises. The product $\theta(1-\theta)$ is largest at $\theta=1/2$, that is at $Kc=1$, where $r=k/(4K)$.

**Q:** The co-reactant also needs sites. Does that spoil the form?

**A:** Not if its concentration is constant. Let it add a constant $A$ to the site balance, so that the denominator becomes $(1+A+Kc)^2$. Taking out $(1+A)^2$ gives

$$\frac{kc}{(1+A+Kc)^2}=\frac{k}{(1+A)^2}\,\frac{c}{[1+Kc/(1+A)]^2}.$$

The form is the same, with $k/(1+A)^2$ and $K/(1+A)$ as the new constants. From here on, $k$ and $K$ denote these effective values. If the co-reactant stays in equilibrium with the empty sites, $k_a$ and $k_r$ are likewise replaced by $k_a/(1+A)$ and $k_r/(1+A)$, and $1-\theta$ is the fraction of sites free of precursor.

**Q:** Now the supply. What is being balanced?

**A:** The film delivers a flux $h(c_b-c)$, where $c_b$ is the bulk concentration and $h$ the transport coefficient. I take the surface to be isothermal and laterally uniform and the precursor to be dilute. In a steady state, supply equals consumption:

$$h(c_b-c)=\frac{kc}{(1+Kc)^2}.$$

Multiply by $K/h$ and define $x=Kc$, $b=Kc_b$ and $a=k/h$. Then

$$b=g(x),\qquad g(x)=x+\frac{ax}{(1+x)^2}.$$

Since $x$ cannot be negative and consumption is positive, every solution has $0<x<b$. Multiplying by $(1+x)^2$ and collecting powers gives

$$x^3+(2-b)x^2+(1+a-2b)x-b=0.$$

A cubic has at most three roots, so there are at most three steady states.

**Q:** A falling consumption curve can meet a falling supply line more than once. Isn't a negative slope of $r$ enough, then?

**A:** No. The supply line also falls, with slope $-h$. Consumption must somewhere fall more steeply than supply, and this is where the ratio $k/h$ enters. To differentiate $g$, use

$$\frac{d}{dx}\frac{x}{(1+x)^2}=\frac{(1+x)-2x}{(1+x)^3}=\frac{1-x}{(1+x)^3},$$

which gives

$$g'(x)=1-a\,\frac{x-1}{(1+x)^3}.$$

Suppose three distinct states exist for one value of $b$. Then $g$ takes the same value at three points. By Rolle's theorem $g'$ vanishes between the first and second, and again between the second and third. At each of these two distinct points $x>1$ and

$$a=F(x),\qquad F(x)=\frac{(1+x)^3}{x-1}.$$

**Q:** And how small can $F$ be?

**A:** Direct expansion gives

$$(1+x)^3-27(x-1)=x^3+3x^2-24x+28=(x-2)^2(x+7).$$

For $x>1$ the right side is never negative, and it vanishes only at $x=2$. Therefore $F(x)\ge27$, with equality only at $x=2$. The two turning points are distinct, so they cannot both lie at $x=2$. At least one of them has $F>27$, and since $F=a$ there,

$$\boxed{\frac{k}{h}>27}$$

is necessary for three distinct steady states.

**Q:** The algebra works, but 27 still looks like an accident. Is there a reason for it in terms of coverage?

**A:** Yes. Put $x=\theta/(1-\theta)$. Then $1+x=1/(1-\theta)$ and $x-1=(2\theta-1)/(1-\theta)$, so the turning condition becomes

$$\frac1a=(1-\theta)(1-\theta)(2\theta-1).$$

For $\theta>1/2$ the three factors are positive and add up to 1. The product of three positive numbers with a fixed sum is largest when they are equal, so it is at most $(1/3)^3=1/27$. Equality requires $\theta=2/3$, which is again $x=2$. The number thus follows from the two powers of the empty fraction and the one factor that measures how far the coverage lies beyond half.

**Q:** Then if I build a reactor with $k/h=30$, I have three states?

**A:** Only for a suitable $c_b$. Differentiation gives

$$F'(x)=\frac{(1+x)^2[3(x-1)-(1+x)]}{(x-1)^2}=\frac{2(1+x)^2(x-2)}{(x-1)^2}.$$

So $F$ falls from infinity to 27 as $x$ goes from 1 to 2, and then rises to infinity. For $a>27$ there are two turning points, $x_1<2<x_2$. Since $g'(0)=1+a>0$ and $g'(2)=1-a/27<0$, the first is a maximum of $g$ and the second a minimum. There are three states when $b$ lies strictly between $g(x_2)$ and $g(x_1)$. The condition $k/h>27$ is therefore sufficient for three states at *some* $c_b$, but not at a given one.

To find the edges, insert $a=F(x)$ into $g$:

$$b=x+\frac{x(1+x)}{x-1}=\frac{2x^2}{x-1}.$$

Subtracting 8 gives

$$b-8=\frac{2x^2-8x+8}{x-1}=\frac{2(x-2)^2}{x-1}\ge0.$$

The lower edge belongs to $x_2>2$, so three states also require $Kc_b>8$. At $k/h=27$ the curve $g$ is still strictly increasing, apart from a single point of zero slope at $x=2$. It gives one distinct state for every $b$, and at $b=8$ that state is a triple root.

**Q:** Has the threshold been found without using that derivative?

**A:** Yes. A bisection in $a$, which looked only for a decrease between neighbouring sampled values of $g$, gave 27.00000, with the flat point at $Kc=2.000$. Separately, the sign changes of supply minus consumption were counted for twelve values of $k/h$ from 0.5 to 26.9, each with sixty values of $Kc_b$ from 0.53 to 40. No case had more than one state.

**Q:** What happens far above the threshold?

**A:** For $a\gg27$ the first turning point lies close to 1. With $x_1=1+\delta$, the condition $F=a$ becomes $8/\delta\simeq a$, so $\delta\simeq8/a$ and

$$b_{\rm high}\simeq\frac{2}{\delta}\simeq\frac a4.$$

Multiplied by $h/K$, this reads $hc_b\simeq k/(4K)$: the greatest supply the film can give equals the greatest consumption of the surface. Beyond that edge the surface cannot keep its concentration low.

The second turning point is large, with $F\simeq x_2^2$. Thus $x_2\simeq\sqrt a$ and $b_{\rm low}\simeq2x_2\simeq2\sqrt a$. To leading order the window runs from $2\sqrt{k/h}$ to $k/(4h)$; these two estimates are in the right order only for $k/h>64$. The exact window widens as $k/h$ grows for every $a>27$: each edge moves at the rate $db/da=x/(1+x)^2$, which is larger at $x_1$ than at $x_2$.

**Q:** Three solutions on paper need not be three states I can hold. Which of them are stable?

**A:** Let the gas near the surface store precursor in a layer of thickness $\ell$, at concentration $c$. The sites store $N_s\theta$ per area. If adsorption stays in equilibrium, the total store obeys

$$\left(\ell+N_s\frac{d\theta}{dc}\right)\frac{dc}{dt}=h(c_b-c)-r(c)=\frac hK\,[b-g(x)].$$

The bracket on the left is positive, because coverage rises with $c$. Let $x$ exceed a steady value by a small amount $u$. The right side is then $-(h/K)g'(x)u$. The disturbance decays if $g'>0$ and grows if $g'<0$. The outer states lie on rising parts of $g$ and are stable; the middle state lies on the falling part and is unstable.

The mechanism is that a little extra precursor at the middle state blocks sites, consumption drops by more than supply does, and the excess accumulates.

**Q:** Give me numbers for something a crystal grower would recognise.

**A:** Take GaAs grown from trimethylgallium and arsine in hydrogen at 760 Torr, with the surface at 750 K. Rough transport values are $h=2$ cm/s and an effective precursor pressure of 0.050 Torr. The surface constants are chosen to show the effect, not measured: $k=160$ cm/s and $Kc_b=18$. Thus $k/h=80$.

The concentration, referred to the surface temperature, is $c_b=p/(k_BT)=6.44\times10^{14}$ cm$^{-3}$, so $K=18/c_b=2.80\times10^{-14}$ cm$^3$. For a rounded lattice constant of 0.565 nm, each gallium atom adds 0.0451 nm$^3$ of crystal. If every molecule that the film can deliver were built in, growth would proceed at

$$2\times6.44\times10^{14}\times4.51\times10^{-23}\ \text{cm/s}=5.8\times10^{-8}\ \text{cm/s},$$

or 2.09 µm/h. For $a=80$ and $b=18$ the cubic is

$$x^3-16x^2+45x-18=(x-3)(x^2-13x+6)=0.$$

Its roots are $x=3$ and $x=(13\pm\sqrt{145})/2$, that is 0.479, 3 and 12.52. The growth rate is $2.09\,(1-x/18)$ µm/h:

- $Kc=0.479$, coverage 0.32: 2.03 µm/h, stable;
- $Kc=3$, coverage 0.75: 1.74 µm/h, unstable;
- $Kc=12.52$, coverage 0.93: 0.64 µm/h, stable.

The first state uses 97% of the greatest supply and is limited by transport. In the last, the surface is crowded and growth is 3.2 times slower, although the gas and the temperature are the same.

**Q:** How would I notice this while turning a valve?

**A:** By hysteresis. With $h$, $k$ and $K$ fixed, the window is $15.74<Kc_b<21.06$, or 0.0437 to 0.0585 Torr. The leading-order formulas give 17.9 and 20, which are 14% above and 5% below these edges. In the model, a slow rise in pressure keeps the fast state up to 0.0585 Torr, where growth drops to the slow state. On the way back the slow state persists down to 0.0437 Torr.

The transport coefficient matters too. With $k$ and $Kc_b$ fixed, three states need $h$ between 1.58 and 2.36 cm/s. If $h$ varied by more than that along a susceptor, the criterion applied point by point would give three states over part of it at most.

**Q:** You assumed fast adsorption. A reaction that removes molecules must disturb that equilibrium.

**A:** It does, and the correction can be derived. Keep occupied and empty sites randomly mixed, which now requires fast surface diffusion, because the reaction removes molecules preferentially next to empty sites. Without the equilibrium assumption, the site balance is then

$$k_ac(1-\theta)-k_dN_s\theta=k_rN_s\theta(1-\theta).$$

Multiply by $K/k_a$. Since $k_dN_sK/k_a=1$ and $k_rN_sK=k$,

$$x(1-\theta)-\theta=\varepsilon\theta(1-\theta),\qquad \varepsilon=\frac{k}{k_a}.$$

Dividing by $1-\theta$ gives $x=\theta/(1-\theta)+\varepsilon\theta$. The film balance is $b=x+a\theta(1-\theta)$, hence

$$b=\frac{\theta}{1-\theta}+\varepsilon\theta+a\theta(1-\theta).$$

Setting $db/d\theta=0$ gives

$$a=\frac{(1-\theta)^{-2}+\varepsilon}{2\theta-1}.$$

The threshold is the minimum of this over $\theta>1/2$. The first part has its minimum, 27, at $\theta=2/3$, where the second part equals $3\varepsilon$. Because the first part is flat there, the threshold is $27+3\varepsilon$ to first order. For random mixing this value is also an upper bound, since a minimum cannot exceed the value at any one point. If the adsorbed molecules do not move, neighbouring occupations become correlated at the same order in $\varepsilon$. With $n$ neighbours per site, $\theta(1-\theta)$ in the rate is lowered by $\varepsilon\theta^2(1-\theta)^2/n$, and the threshold becomes $27+3\varepsilon+12\varepsilon/n$ to first order, or $27+6\varepsilon$ on a square lattice.

For a rough sticking probability of 0.1 on a surface free of precursor, $k_a$ is 0.1 times a quarter of the mean molecular speed of 372 m/s, or 930 cm/s. Then $\varepsilon=160/930=0.17$ and the threshold is 27.5 for random mixing, or about 28 for immobile molecules on a square lattice. The values that follow are for random mixing. The growth rates of the three states become 2.03, 1.72 and 0.65 µm/h, so this correction is small.

**Q:** With coverage and gas now free to move separately, is your stability argument still good?

**A:** The argument with a single store no longer covers it, so this case was integrated in time. With $J=k_ac(1-\theta)-k_dN_s\theta$, the equations are

$$\ell\dot c=h(c_b-c)-J,\qquad N_s\dot\theta=J-\frac kK\theta(1-\theta).$$

For $\ell=1$ cm and the numbers above, a clean surface with no precursor in the layer settled at coverage 0.322. A start at coverage 0.99 with $c=c_b$ settled at 0.925. The middle state has coverage 0.755; starts 0.01 below and above it went to 0.322 and 0.925 respectively. This confirms the stability pattern for this example, not for every choice of constants.

**Q:** Your film runs from cold gas to a hot surface. Heavy molecules in hydrogen drift away from heat. Doesn't that ruin the linear supply law?

**A:** It changes the constants but not the form. Let $w$ be the mole fraction, $c_t$ the total gas concentration, $D$ the diffusion coefficient and $\alpha$ the thermal diffusion factor, taken as constant. With $z$ pointing towards the surface, the flux is

$$N=-c_tD\left(\frac{dw}{dz}+\alpha w\frac{d\ln T}{dz}\right).$$

Multiplication by $T^\alpha/(c_tD)$ turns the bracket into one derivative:

$$\frac{NT^\alpha}{c_tD}=-\frac{d}{dz}(wT^\alpha).$$

In a steady film without gas reactions $N$ is constant. Integrate from the inlet side to the surface and divide by $T_s^\alpha$:

$$N\int\frac{(T/T_s)^\alpha}{c_tD}\,dz=w_{\rm in}\left(\frac{T_{\rm in}}{T_s}\right)^{\alpha}-w_s.$$

The flux is still linear in the surface value. The criterion therefore holds if $c_b$ means the concentration found at the surface without consumption, and $h$ is the slope of this law. My example uses these effective values.

The shift is large. For a rough $\alpha=0.8$ and 300 K on the cold side, $c_b$ is multiplied by $(300/750)^{0.8}=0.48$. The inlet must therefore carry $0.050/0.48=0.104$ Torr. For a linear temperature profile and $c_tD\propto T^{0.7}$, $h$ rises by a factor 1.39. Had 2 cm/s and 0.050 Torr been values that ignore thermal diffusion, the true ratios would be $k/h=58$ and $Kc_b=8.6$. Both exceed their necessary bounds, yet there is only one state.

**Q:** And how steady must the temperature be?

**A:** Very steady. The chosen constants imply $k_d=k_a/(KN_s)=53$ s$^{-1}$, with $N_s=6.3\times10^{14}$ cm$^{-2}$. For an assumed prefactor of $10^{13}$ s$^{-1}$ the desorption barrier is

$$E_d=k_BT\ln(10^{13}/53)=1.68\ \text{eV}.$$

If adsorption has no barrier, $K\propto e^{E_d/k_BT}$, and $K$ falls by $E_d/(k_BT^2)\simeq3.5\%$ per kelvin. The reaction barrier found in the same way is 1.79 eV, so $k\propto k_rK$ changes little. With $h$, $c_b$, the sticking probability and the prefactors held fixed, three states persist from about 746 to 754 K. Heating empties the sites and leaves only the fast state; cooling crowds them and leaves only the slow one.

**Q:** So does a real GaAs reactor do this?

**A:** The model does not establish that. A growth rate of a few µm/h is ordinary for this process, but 750 K is well below its usual growth temperatures, and the strong reversible adsorption is an assumption. Trimethylgallium can lose methyl groups on the surface, and the fragments need not desorb as the original molecule. That would change the rate law itself, by an amount this model cannot give.

Thermal diffusion, temperature drift and a change of $h$ can each remove the three states, as shown above. The following effects are smaller, for these rough inputs:

- gas-phase decomposition, at an assumed rate constant of 0.0034 s$^{-1}$, would consume about 0.2% of the greatest supply $hc_b$ in a 1 cm film held at the surface temperature and at concentration $c_b$; the loss is proportional to this unmeasured constant, so a value five times larger would give 0.8%;
- depletion along a 5 cm susceptor is about 2% in the fast state, for a 3 cm channel and gas entering at 30 cm/s, 300 K and 0.104 Torr of precursor; it is about 5% if 30 cm/s is the speed of gas at 750 K;
- with arsine supplied at 50 times the precursor, at most 2% of it is used;
- reaction heat at 3 eV per atom warms the surface by about 0.1 K if radiation alone removes it, at an assumed emissivity of 0.6.

The pressure window extends 13% below and 17% above the working point, so none of these closes it alone. The full set of values is in the numerical output.

**Q:** If I wanted to avoid the jump, what should I change?

**A:** Within this model, keep $k/h$ below 27. Raising $h$ at fixed surface temperature does this for every precursor pressure; here it would take $h>160/27\simeq5.9$ cm/s. Alternatively, keep $Kc_b$ below 8, which excludes three states whatever $k/h$ is. Either condition is enough by itself, provided that the rate law holds and that $h$ and $c_b$ are the effective values. The numbers 27 and 8 belong to this rate law only: for a reaction that needs two empty sites, $r=kc/(1+Kc)^3$, the same argument gives 16 and 3. Neither is needed in every case, since a reactor with $k/h>27$ and $Kc_b>8$ may still lie outside the window.

## Computed values

```
Threshold k/h, sampled curves: 27.00000
Kc and Kcb at threshold: 2.000, 8.0000
Most states found for k/h from 0.5 to 26.9: 1
Surface and inlet temperature: 750, 300 K
Effective precursor pressure: 0.050 Torr
Total pressure: 760 Torr
h, k: 2.00, 160.0 cm/s
k/h, Kcb: 80.0, 18.0
cb: 6.4377e+14 cm^-3;  K: 2.7960e-14 cm^3
GaAs lattice constant (rough): 0.565 nm
Volume per Ga atom: 0.04509 nm^3
Surface site density: 6.265e+14 cm^-2
Full-supply growth rate h*cb: 2.090 um/h
State low-c: Kc 0.4792, coverage 0.3240, growth 2.034 um/h
State middle: Kc 3.0000, coverage 0.7500, growth 1.742 um/h
State high-c: Kc 12.5208, coverage 0.9260, growth 0.636 um/h
Growth ratio of outer states: 3.198
Kc at folds: 1.1189, 6.6945
Kcb window: 15.740 to 21.056
Effective pressure window: 0.0437 to 0.0585 Torr
k/h window at this Kcb: 67.73 to 101.27
h window at this k, Kcb: 1.580 to 2.362 cm/s
Sticking on empty surface (rough): 0.10
Mean molecular speed: 371.9 m/s;  ka: 929.8 cm/s
eps = k/ka: 0.1721;  threshold k/h then: 27.5130
Estimate 27 + 3*eps: 27.5162
Kcb window, finite adsorption: 15.890 to 21.147
Growth, finite adsorption: 2.028, 1.716, 0.647 um/h
Coverages, finite adsorption: 0.3221, 0.7554, 0.9246
Final coverage from clean, saturated start: 0.3221, 0.9246
Final coverage from middle -0.01, +0.01: 0.3221, 0.9246
Thermal diffusion factor (rough): 0.8
Thermal diffusion multiplies cb, h by: 0.4804, 1.3878
Inlet precursor pressure needed: 0.1041 Torr
Inlet mole fraction: 1.37e-04
Uncompensated k/h, Kcb: 57.65, 8.65; states: 1
Desorption, reaction rate constants: 53.08, 9.13 s^-1
Assumed surface prefactor: 1e+13 s^-1
Desorption, reaction barriers: 1.678, 1.792 eV
Three states kept from 745.8 to 753.7 K
Film thickness (rough): 1.0 cm
Gas decomposition: 1e+15 s^-1, 2.6 eV (rough); lost in film: 0.169 %
Susceptor length, channel height: 5, 3 cm; gas velocity 30 cm/s
Precursor depletion along susceptor: 2.08 %
Arsine/precursor supply ratio: 50; arsine used: 2.0 % at most
Reaction heat at 3 eV per atom (rough): 6.02 W/m^2
Heating, radiation only, emissivity 0.6: 0.105 K
```
